# Steady spin accumulation in a metal island beside a precessing magnet: verification in Python

```python
"""
Result under test: a metal island without spin relaxation, beside a totally
reflecting magnet with direction m(t) precessing about z at angular frequency
omega, reaches the spin accumulation mu = hbar*omega*z for any cone angle
0 < theta < pi, provided the island Larmor frequency differs from omega
and the island levels are broadened into a continuum.
mu_z = mu_up - mu_down, up = spin angular momentum along +z.
g_r + i g_i : mixing conductance, sum over channels of 1 - r_up * conj(r_down)
Gamma, Gamma_i : g_r and g_i divided by 2 pi hbar N1, with N1 the number of
                 island states per energy and per spin
delta : omega minus the island Larmor frequency;  nu : spin relaxation rate
leak  : loss rate of the accumulation component along m into the magnet
The lattice tests use hbar = hopping = lattice spacing = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.special import zeta

Z = np.array([0.0, 0.0, 1.0])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1], a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def direction(theta, phase=0.0):
    return np.array([np.sin(theta)*np.cos(phase),
                     np.sin(theta)*np.sin(phase), np.cos(theta)])


# ---------- Microscopic test: electrons on a chain ending in an insulator ----
LEAD, MAGNET, EXCHANGE, TEMP = 150, 6, 3.0, 0.1
SITES = LEAD + MAGNET
PROBE = LEAD - 40
CHAIN = -(np.eye(SITES, k=1) + np.eye(SITES, k=-1))
CONE = 0.9


def fermi(energy):
    return 0.5*(1 - np.tanh(energy/(2*TEMP)))


def propagate(omega, bias, time=100.0, dt=0.05):
    """Spin current away from the magnet and spin density at the probe."""
    on_magnet = np.diag((np.arange(SITES) >= LEAD).astype(float))
    m_start = direction(CONE)
    h_start = (np.kron(np.eye(2), CHAIN)
               + EXCHANGE*np.kron(np.tensordot(m_start, PAULI, 1), on_magnet)
               - 0.5*np.kron(np.tensordot(bias, PAULI, 1), np.eye(SITES)))
    energy, states = np.linalg.eigh(h_start)
    rho = (states*fermi(energy)) @ states.conj().T
    back_step = expm(1j*CHAIN*dt)
    waves = np.zeros((2, SITES, 4), dtype=complex)
    for site in range(2):
        for spin in range(2):
            waves[spin, PROBE + site, 2*site + spin] = 1
    c, s = np.cos(EXCHANGE*dt/2), np.sin(EXCHANGE*dt/2)
    for step in range(int(round(time/dt)) - 1, -1, -1):
        m = direction(CONE, omega*(step + 0.5)*dt)
        turn = c*np.eye(2) + 1j*s*np.tensordot(m, PAULI, 1)
        waves[:, LEAD:] = np.tensordot(turn, waves[:, LEAD:], 1)
        waves = back_step @ waves
        waves[:, LEAD:] = np.tensordot(turn, waves[:, LEAD:], 1)
    w = waves.reshape(2*SITES, 4)
    r = w.conj().T @ rho @ w
    current = np.array([-np.trace(p @ r[2:, :2]).imag for p in PAULI])
    density = np.array([0.5*np.trace(p @ r[:2, :2]).real for p in PAULI])
    return current, density


def reflection(energy, onsite):
    k = np.arccos(-energy/2)
    block = CHAIN[:MAGNET, :MAGNET] + onsite*np.eye(MAGNET)
    surface = np.linalg.inv(energy*np.eye(MAGNET) - block)[0, 0]
    return -(np.exp(1j*k) + surface)/(np.exp(-1j*k) + surface)


energies = np.linspace(-1.9, 1.9, 3801)
weights = 1/(4*TEMP*np.cosh(energies/(2*TEMP))**2)
weights /= weights.sum()
r_up = np.array([reflection(e, EXCHANGE) for e in energies])
r_down = np.array([reflection(e, -EXCHANGE) for e in energies])
assert np.max(np.abs(np.abs(r_up) - 1)) < 1e-8
mixing = np.sum(weights*(1 - r_up*r_down.conj()))
w_chain = 0.01

pumped, _ = propagate(w_chain, np.zeros(3))
delay = (LEAD - PROBE - 0.5)/2.0          # path over Fermi velocity 2
m_emit = direction(CONE, w_chain*(100.0 - delay))
m_dot = w_chain*cross(Z, m_emit)
pump_formula = (mixing.real*cross(m_emit, m_dot) + mixing.imag*m_dot)/(4*np.pi)
pump_error = np.linalg.norm(pumped - pump_formula)/np.linalg.norm(pump_formula)
# corrections of relative order omega/bandwidth and delay spread remain
assert pump_error < 0.04, (pumped, pump_formula)

bias = np.array([0.004, 0.007, -0.005])
back, _ = propagate(0.0, bias)
m0 = direction(CONE)
back_formula = -(mixing.real*cross(m0, cross(bias, m0))
                 + mixing.imag*cross(bias, m0))/(4*np.pi)
back_error = np.linalg.norm(back - back_formula)/np.linalg.norm(back_formula)
assert back_error < 0.04, (back, back_formula)

balanced, density = propagate(w_chain, w_chain*Z)
residual = np.linalg.norm(balanced)/np.linalg.norm(pumped)
assert residual < 0.03, balanced
dos = np.sum(weights/(np.pi*np.sqrt(4 - energies**2)))
density_formula = 0.5*dos*w_chain*Z
assert np.linalg.norm(density - density_formula) < 0.03*density_formula[2]


# ---------- Island balance: laboratory frame against rotating frame ----------
def integrate(theta, omega, gam, gam_i, larmor, nu, leak, time):
    def rate(t, mu):
        m = direction(theta, omega*t)
        mdot = omega*cross(Z, m)
        torque = mdot - cross(mu, m)
        return (gam*cross(m, torque) + gam_i*torque + larmor*cross(Z, mu)
                - nu*mu - leak*m*np.dot(m, mu))
    sol = solve_ivp(rate, (0, time), np.zeros(3), method="DOP853",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[:, -1]


def decay_matrix(theta, gam, gam_i, delta):
    m = direction(theta)
    return (gam*(np.eye(3) - np.outer(m, m)) - gam_i*cross_matrix(m)
            + delta*cross_matrix(Z))


def steady(theta, gam, gam_i, delta, nu=0.0, leak=0.0):
    """Steady accumulation in units of hbar*omega, rotating frame."""
    m = direction(theta)
    source = gam*(Z - m*m[2]) + gam_i*cross(Z, m)
    loss = nu*np.eye(3) + leak*np.outer(m, m)
    return np.linalg.solve(decay_matrix(theta, gam, gam_i, delta) + loss, source)


def slow_rate(theta, gam, gam_i, delta):
    return np.linalg.eigvals(decay_matrix(theta, gam, gam_i, delta)).real.min()


final_values = []
for degrees in (15, 40, 90):
    final = integrate(np.radians(degrees), 1.0, 0.8, 0.1, 0.0, 0, 0, 400.0)
    assert np.linalg.norm(final - Z) < 1e-5, final
    final_values.append((degrees, final[2]))

th = np.radians(40)
resonant = integrate(th, 1.0, 0.8, 0.1, 1.0, 0, 0, 60.0)
assert np.linalg.norm(resonant - (Z - np.cos(th)*direction(th, 60.0))) < 1e-5
assert np.linalg.norm(integrate(0.0, 1.0, 0.8, 0.1, 0.0, 0, 0, 60.0)) < 1e-9

lossy = integrate(th, 1.0, 0.8, 0.1, 0.3, 0.2, 0.05, 150.0)
lossy_rot = steady(th, 0.8, 0.1, 0.7, 0.2, 0.05)
assert abs(lossy[2] - lossy_rot[2]) < 1e-6
assert abs(np.linalg.norm(lossy) - np.linalg.norm(lossy_rot)) < 1e-6
fast = steady(th, 0.01, 0.001, 1.0, 0.005)[2]
fast_formula = np.sin(th)**2/(np.sin(th)**2 + 0.5)
assert abs(fast - fast_formula) < 1e-3

for angle, gam, gam_i, delta in ((0.3, 0.7, 0.2, -0.9), (1.2, 2.0, -0.3, 0.4)):
    det = np.linalg.det(decay_matrix(angle, gam, gam_i, delta))
    assert abs(det - gam*delta**2*np.sin(angle)**2) < 1e-12
    small = 0.03
    estimate = (gam*delta**2*np.sin(small)**2
                / (gam**2 + (gam_i - delta*np.cos(small))**2))
    assert abs(slow_rate(small, gam, gam_i, delta)/estimate - 1) < 0.01

# ---------- Worked example: rough input values, lengths in nm, energies in eV
freq, temperature, mu0_m = 10e9, 10.0, 0.18
side, thick, window = 200.0, 50.0, 600.0
dos_density, g_area, gi_ratio = 12.0, 5.0, 0.1
diffusion_cm2, tau_short, tau_long = 50.0, 0.1e-9, 10e-9
stiffness = 5e-3                              # magnon stiffness, eV nm^2
h_ev = const.h/const.e
omega = 2*np.pi*freq
quantum = h_ev*freq
states_n1 = dos_density*side*side*thick
g_real = g_area*window
gam = g_real/(h_ev*states_n1)
gam_i = gi_ratio*gam
mu_b = const.physical_constants["Bohr magneton"][0]
gyro = 2*mu_b/const.hbar
theta = np.radians(20)


def detuning(angle):
    field = omega/gyro + mu0_m*np.cos(angle)   # perpendicular film resonance
    return omega - gyro*field


delta = detuning(theta)
field = (omega - delta)/gyro
kt = const.k*temperature/const.e
wavelength = np.sqrt(4*np.pi*stiffness/kt)
spin_density = mu0_m/const.mu_0/(2*mu_b)*1e-27
magnon_fraction = zeta(1.5)/wavelength**3/spin_density
diffusion = diffusion_cm2*1e14
g_spread = h_ev*diffusion*dos_density*4*np.sqrt(window/np.pi)

print(f"Chain: g_r = {mixing.real:.4f}, g_i = {mixing.imag:.4f} (per channel)")
print(f"Chain: cone angle {CONE:.1f} rad, hbar*omega = {w_chain:.3f} hopping")
print(f"Chain: pumped current z, propagated {pumped[2]:.4e} hopping")
print(f"Chain: pumped current z, formula    {pump_formula[2]:.4e} hopping")
print(f"Chain: pumped vector, relative error {100*pump_error:.2f} %")
print(f"Chain: backflow vector, relative error {100*back_error:.2f} %")
print(f"Chain: current at mu=hbar*omega {100*residual:.3f} % of pumped (time-step error)")
print(f"Chain: spin per site {density[2]:.4e} hbar, "
      f"formula {density_formula[2]:.4e} hbar")
for degrees, value in final_values:
    print(f"Balance integrated, {degrees} deg: mu_z = {value:.6f} hbar*omega")
print(f"Resonant island, 40 deg: mu_z = {resonant[2]:.4f} hbar*omega")
print(f"Fast-precession test with loss: solved {fast:.4f}, "
      f"formula {fast_formula:.4f} hbar*omega")
print(f"Input: frequency {freq/1e9:.0f} GHz, temperature {temperature:.0f} K")
print(f"Input: island {side:.0f} x {side:.0f} x {thick:.0f} nm, "
      f"window {window:.0f} nm2")
print(f"Input: states {dos_density:.0f} per eV nm3 per spin")
print(f"Input: g_r per area {g_area:.0f} per nm2, g_i/g_r = {gi_ratio:.1f}")
print(f"Input: film mu0*M {mu0_m:.2f} T, diffusion {diffusion_cm2:.0f} cm2/s")
print(f"Input: magnon stiffness {1e3*stiffness:.0f} meV nm2")
print(f"Ideal accumulation hbar*omega = {1e6*quantum:.2f} ueV "
      f"= {quantum*const.e:.3e} J")
print(f"N1 = {states_n1:.2e} per eV, g_r = {g_real:.0f}")
print(f"Gamma = {gam:.3e} 1/s, omega = {omega:.3e} 1/s")
print(f"At 20 deg: field {field:.3f} T, delta = {delta:.3e} 1/s")
print(f"Excess of up over down electrons N1*mu = {states_n1*quantum:.0f}")
for degrees in (5, 20, 45):
    angle = np.radians(degrees)
    d = detuning(angle)
    value = steady(angle, gam, gam_i, d)
    assert np.linalg.norm(value - Z) < 1e-8
    print(f"{degrees} deg: steady {1e6*quantum*value[2]:.2f} ueV, "
          f"slowest decay time {1e9/slow_rate(angle, gam, gam_i, d):.3f} ns")
matrix = decay_matrix(theta, gam, gam_i, delta)
for t_ns in (0.3, 1.0, 3.0, 10.0):
    mu_z = 1 - (expm(-matrix*t_ns*1e-9) @ Z)[2]
    print(f"20 deg, after {t_ns:.1f} ns: mu_z = {1e6*quantum*mu_z:.2f} ueV")
for tau in (tau_short, tau_long):
    mu_z = steady(theta, gam, gam_i, delta, nu=1/tau)[2]
    print(f"20 deg, spin lifetime {1e9*tau:.1f} ns: mu_z = "
          f"{1e6*quantum*mu_z:.2f} ueV, {mu_z:.3f} of ideal")
leaky = steady(theta, gam, gam_i, delta, leak=gam*magnon_fraction)[2]
print(f"Thermal magnons per magnet spin (hbar), gap neglected: {magnon_fraction:.2e}")
print(f"20 deg, magnon leak of that order: mu_z = {leaky:.3f} of ideal")
print(f"Spreading conductance of window {g_spread:.0f}, "
      f"g_r/spreading = {g_real/g_spread:.3f}")
print(f"Diffusion time side^2/(pi^2 D) = "
      f"{1e12*side**2/(np.pi**2*diffusion):.2f} ps, "
      f"1/omega = {1e12/omega:.1f} ps")
print(f"Spin diffusion length at {1e9*tau_short:.1f} ns: "
      f"{np.sqrt(diffusion*tau_short):.0f} nm")
print(f"Thermal energy {1e6*kt:.0f} ueV, "
      f"level spacing 1/N1 = {1e6/states_n1:.3f} ueV")
print("success")
```

Printed output:

```
Chain: g_r = 0.8875, g_i = -0.9936 (per channel)
Chain: cone angle 0.9 rad, hbar*omega = 0.010 hopping
Chain: pumped current z, propagated 4.3339e-04 hopping
Chain: pumped current z, formula    4.3337e-04 hopping
Chain: pumped vector, relative error 0.35 %
Chain: backflow vector, relative error 0.43 %
Chain: current at mu=hbar*omega 0.066 % of pumped (time-step error)
Chain: spin per site 7.9881e-04 hbar, formula 7.9914e-04 hbar
Balance integrated, 15 deg: mu_z = 1.000000 hbar*omega
Balance integrated, 40 deg: mu_z = 1.000000 hbar*omega
Balance integrated, 90 deg: mu_z = 1.000000 hbar*omega
Resonant island, 40 deg: mu_z = 0.4132 hbar*omega
Fast-precession test with loss: solved 0.4528, formula 0.4525 hbar*omega
Input: frequency 10 GHz, temperature 10 K
Input: island 200 x 200 x 50 nm, window 600 nm2
Input: states 12 per eV nm3 per spin
Input: g_r per area 5 per nm2, g_i/g_r = 0.1
Input: film mu0*M 0.18 T, diffusion 50 cm2/s
Input: magnon stiffness 5 meV nm2
Ideal accumulation hbar*omega = 41.36 ueV = 6.626e-24 J
N1 = 2.40e+07 per eV, g_r = 3000
Gamma = 3.022e+10 1/s, omega = 6.283e+10 1/s
At 20 deg: field 0.526 T, delta = -2.975e+10 1/s
Excess of up over down electrons N1*mu = 993
5 deg: steady 41.36 ueV, slowest decay time 9.199 ns
20 deg: steady 41.36 ueV, slowest decay time 0.600 ns
45 deg: steady 41.36 ueV, slowest decay time 0.155 ns
20 deg, after 0.3 ns: mu_z = 16.36 ueV
20 deg, after 1.0 ns: mu_z = 33.57 ueV
20 deg, after 3.0 ns: mu_z = 41.08 ueV
20 deg, after 10.0 ns: mu_z = 41.36 ueV
20 deg, spin lifetime 0.1 ns: mu_z = 6.30 ueV, 0.152 of ideal
20 deg, spin lifetime 10.0 ns: mu_z = 39.03 ueV, 0.944 of ideal
Thermal magnons per magnet spin (hbar), gap neglected: 5.43e-04
20 deg, magnon leak of that order: mu_z = 0.991 of ideal
Spreading conductance of window 13717, g_r/spreading = 0.219
Diffusion time side^2/(pi^2 D) = 0.81 ps, 1/omega = 15.9 ps
Spin diffusion length at 0.1 ns: 707 nm
Thermal energy 862 ueV, level spacing 1/N1 = 0.042 ueV
success
```
